\section*{Kinetic mixing from doubly charged fermions and the origin of millicharges}

Let two heavy Dirac fermions $\psi_1$ and $\psi_2$, with masses $M_1$ and $M_2$, carry charges $(+e,-g)$ and $(+e,+g)$ under two Abelian gauge fields $A_\mu$ and $X_\mu$. At momenta far below both masses, and at one loop, they generate the kinetic mixing
\begin{equation}
\mathcal L=-\frac14F_{\mu\nu}F^{\mu\nu}-\frac14X_{\mu\nu}X^{\mu\nu}
-\frac{\varepsilon}{2}F_{\mu\nu}X^{\mu\nu},\qquad
\varepsilon=\frac{eg}{6\pi^2}\ln\frac{M_1}{M_2}.
\label{result}
\end{equation}
Here $F_{\mu\nu}$ and $X_{\mu\nu}$ are the field strengths, and $\hbar=c=1$. The sign is tied to the conventions: interchanging the two $X$ charges, or writing the mixing term with a plus sign, reverses it. Whether this mixing gives a light particle of the $X$ sector a small electric charge depends on the masses of the gauge bosons. If both are massless, it does. If $X$ alone has a mass term, the particle has no charge under the massless photon, and the mixing imitates a charge only at distances short compared with the range of the massive boson.

The derivation assumes that no mixing term is present before the fermions are integrated out; one that is present adds to (\ref{result}) after the rescaling of the fields described below. It is convenient to work in Euclidean space, with Hermitian matrices obeying $\{\gamma_\mu,\gamma_\nu\}=2\delta_{\mu\nu}$. Fermion $i$ has charges $e_i$ and $g_i$, so it sees the combination $B^i_\mu=e_iA_\mu+g_iX_\mu$ through the Lagrangian $\bar\psi_i[\gamma_\mu(\partial_\mu+iB^i_\mu)+M_i]\psi_i$. Its functional integral is a determinant, which contributes to the effective action
\begin{equation}
\Gamma_i=-\mathrm{Tr}\ln(\slash\!\!\!\partial+M_i+V_i)
=\text{const}-\mathrm{Tr}\,S_iV_i+\frac12\mathrm{Tr}\,S_iV_iS_iV_i+\dots,
\qquad V_i=i\gamma_\mu B^i_\mu ,
\end{equation}
with the propagator $S_i(l)=(i\gamma\cdot l+M_i)^{-1}=(M_i-i\gamma\cdot l)/(l^2+M_i^2)$. The linear term vanishes because its trace is odd in $l$. In the quadratic term the two factors of $i$ give $-1$, so that
\begin{align}
\Gamma_i^{(2)}&=\frac12\int\!\frac{d^4q}{(2\pi)^4}\,
B^i_\mu(-q)\,\Pi^i_{\mu\nu}(q)\,B^i_\nu(q),\\
\Pi^i_{\mu\nu}(q)&=-\int\!\frac{d^4l}{(2\pi)^4}\,
\mathrm{tr}\,[\gamma_\mu S_i(a)\gamma_\nu S_i(b)],\qquad
a=l-\tfrac q2,\quad b=l+\tfrac q2 .
\label{loop}
\end{align}

Gauge invariance will give $\Pi^i_{\mu\nu}=(q^2\delta_{\mu\nu}-q_\mu q_\nu)\Pi_i$. The free action of $A$ is $\frac12A_\mu(-q)(q^2\delta_{\mu\nu}-q_\mu q_\nu)A_\nu(q)$, and the Euclidean mixing term $+\frac{\varepsilon}{2}F_{\mu\nu}X_{\mu\nu}$ becomes $\varepsilon A_\mu(-q)(q^2\delta_{\mu\nu}-q_\mu q_\nu)X_\nu(q)$. The cross term in $\frac12B^iB^i$ is $e_ig_iAX$, with the factor $\frac12$ cancelled by the two equal cross products. Therefore
\begin{equation}
\varepsilon=\sum_i e_ig_i\Pi_i .
\label{sum}
\end{equation}
The diagonal terms $\sum_ie_i^2\Pi_i$ and $\sum_ig_i^2\Pi_i$ rescale the fields and are absorbed in $e$ and $g$, which from here on are the low-energy couplings. Once $\varepsilon$ is expressed through these couplings, the diagonal terms at zero momentum have no further effect on it, because the rescaling of the fields divides $\varepsilon$ and the product $eg$ by the same factor.

To evaluate the loop, use $\mathrm{tr}(\gamma_\mu\gamma_\alpha\gamma_\nu\gamma_\beta)=4(\delta_{\mu\alpha}\delta_{\nu\beta}-\delta_{\mu\nu}\delta_{\alpha\beta}+\delta_{\mu\beta}\delta_{\alpha\nu})$. Traces of three matrices vanish, and for one fermion of mass $M$
\begin{equation}
\Pi_{\mu\nu}=-4\int\!\frac{d^dl}{(2\pi)^d}\,
\frac{\delta_{\mu\nu}(M^2+a\cdot b)-a_\mu b_\nu-a_\nu b_\mu}
{(a^2+M^2)(b^2+M^2)} .
\end{equation}
The dimension $d$ is kept general so that shifts of the integration variable are allowed and surface terms vanish. Combine the denominators with $1/(\mathcal A\mathcal B)=\int_0^1dx\,[(1-x)\mathcal A+x\mathcal B]^{-2}$ and set $l=k-(x-\frac12)q$. Since $\frac14-(x-\frac12)^2=x(1-x)$, the denominator becomes $(k^2+\Delta)^2$ with
\begin{equation}
\Delta=M^2+x(1-x)q^2,\qquad a=k-xq,\qquad b=k+(1-x)q .
\end{equation}
Terms odd in $k$ integrate to zero, and $k_\mu k_\nu$ may be replaced by $k^2\delta_{\mu\nu}/d$. The numerator is then
\begin{equation}
\delta_{\mu\nu}\Big[M^2+\Big(1-\frac2d\Big)k^2-x(1-x)q^2\Big]
+2x(1-x)q_\mu q_\nu .
\end{equation}
The $k^2$ term follows from the integral of a total derivative,
\begin{equation}
0=\int\!d^dk\,\frac{\partial}{\partial k_\mu}\frac{k_\mu}{k^2+\Delta}
=\int\!d^dk\,\frac{(d-2)k^2+d\,\Delta}{(k^2+\Delta)^2},
\label{surface}
\end{equation}
which says that $(1-2/d)k^2$ may be replaced by $-\Delta$ under the integral. The square bracket becomes $M^2-\Delta-x(1-x)q^2=-2x(1-x)q^2$, and the whole numerator is $-2x(1-x)(q^2\delta_{\mu\nu}-q_\mu q_\nu)$. The loop is transverse, as gauge invariance requires, and
\begin{equation}
\Pi=8\int_0^1\!dx\,x(1-x)\,I(\Delta),\qquad
I(\Delta)=\int\!\frac{d^dk}{(2\pi)^d}\frac1{(k^2+\Delta)^2}.
\end{equation}
The remaining divergence does not depend on $\Delta$, because the derivative of $I$ converges in four dimensions. With $d^4k\to2\pi^2k^3dk$ and $u=k^2$,
\begin{equation}
\frac{dI}{d\Delta}=-\frac{2}{16\pi^2}\int_0^\infty\!\frac{u\,du}{(u+\Delta)^3}
=-\frac{2}{16\pi^2}\,\frac1{2\Delta}=-\frac1{16\pi^2\Delta}.
\end{equation}
Hence $I=\ln(\Lambda^2/\Delta)/(16\pi^2)$, where $\Lambda$ stands for a constant common to all fermions, and
\begin{equation}
\Pi_i(Q^2)=\frac1{2\pi^2}\int_0^1\!dx\,x(1-x)
\ln\frac{\Lambda^2}{M_i^2+x(1-x)Q^2},\qquad Q^2=q^2 .
\label{pi}
\end{equation}

In the sum (\ref{sum}) the constant multiplies $\sum_ie_ig_i=-eg+eg=0$ and drops out. What remains is
\begin{equation}
\varepsilon(Q^2)=\frac{eg}{2\pi^2}\int_0^1\!dx\,x(1-x)
\ln\frac{M_1^2+x(1-x)Q^2}{M_2^2+x(1-x)Q^2}.
\label{running}
\end{equation}
At $Q=0$ the logarithm is $2\ln(M_1/M_2)$ and $\int_0^1x(1-x)dx=\frac16$, which gives $\varepsilon=(eg/2\pi^2)\cdot\frac16\cdot2\ln(M_1/M_2)$, the result (\ref{result}). If $\sum_ie_ig_i$ did not vanish, $\varepsilon$ would contain $\ln\Lambda$; a counterterm would be needed, and the mixing would be an input instead of a prediction. For one fermion of unit charges, direct integration over a momentum shell far above the mass, from $100M$ to $1000M$ at $Q=M$, adds $0.0389$ to $\Pi$, in agreement with $\ln(10)/(6\pi^2)$.

The physical content is an incomplete cancellation. The field of an ordinary charge polarizes the vacuum of both fermions, and the members of the virtual pairs also carry $X$ charge, whose sign relative to the electric charge is opposite for the two species. The lighter species has the larger $\Pi_i$, so a net $X$ response is left. For $M_1=M_2$ the theory is symmetric under $X\to-X$ combined with $\psi_1\leftrightarrow\psi_2$; this forbids the mixing term, and (\ref{running}) vanishes at every $Q$.

The surface term in (\ref{surface}) shows why the regulator matters even though the logarithms cancel. With a sharp cutoff $|k|<\Lambda$ in four dimensions, the total derivative integrates to
\begin{equation}
\frac{2\pi^2\Lambda^3}{(2\pi)^4}\,\frac{\Lambda}{\Lambda^2+\Delta}
\simeq\frac{\Lambda^2-\Delta}{8\pi^2}
\end{equation}
instead of zero. Division by $d=4$ and multiplication by the prefactor $-4$ give a spurious $\Pi_{\mu\nu}(0)=-\delta_{\mu\nu}(\Lambda^2-M^2)/(8\pi^2)$. Summed over the pair, this leaves $eg(M_2^2-M_1^2)/(8\pi^2)$, a finite mass mixing that violates gauge invariance. It is independent of momentum and does not alter the coefficient of $q^2$, but it must be removed before the bosons are diagonalized.

Two limits of (\ref{running}) describe its momentum dependence. For small $Q$, expand the logarithm to first order in $Q^2$ and use $\int_0^1x^2(1-x)^2dx=\frac13-\frac12+\frac15=\frac1{30}$:
\begin{equation}
\varepsilon(Q^2)\simeq\varepsilon(0)+\frac{eg\,Q^2}{60\pi^2}
\left(\frac1{M_1^2}-\frac1{M_2^2}\right).
\end{equation}
For $Q$ far above both masses, the logarithm is $(M_1^2-M_2^2)/[x(1-x)Q^2]$ except near the end points of the $x$ interval, whose contribution is of higher order. The factor $x(1-x)$ cancels, and
\begin{equation}
\varepsilon(Q^2)\simeq\frac{eg\,(M_1^2-M_2^2)}{2\pi^2Q^2}.
\label{high}
\end{equation}
The mixing fades at high momentum because the mass difference that breaks the symmetry becomes negligible there.

Take $M_1=2$ TeV, $M_2=1$ TeV and $g=0.5$ as round model parameters, with $e=0.3028$ from the fine-structure constant. The numbers describe the model with two Abelian fields; for the real photon at momenta above the electroweak scale, the mixing would be with the hypercharge field. Then
\begin{equation}
\frac{\varepsilon}{eg}=\frac{0.6931}{6\pi^2}=0.01171,\qquad
\varepsilon=0.3028\times0.5\times0.01171=1.77\times10^{-3}.
\end{equation}
Direct four-dimensional integration of (\ref{loop}) with explicit Dirac matrices, extrapolated to $Q=0$, gives $0.0117050$ for $\varepsilon/(eg)$, against $0.0117051$ from the logarithm. At $Q=3$ TeV the direct loop and the parameter integral both give $0.00627$. Relative to its value at $Q=0$, the mixing (\ref{running}) is $0.999$ at $0.1$ TeV, $0.904$ at $1$ TeV and $0.107$ at $10$ TeV. These ratios hold $e$ and $g$ at their low-energy values; the momentum dependence of the diagonal terms, which is of higher order in the couplings, raises the canonically normalized mixing by less than one percent up to $10$ TeV, enough to change the last digit of the last two ratios. At $10$ TeV the leading form (\ref{high}) would give $0.130$, about a fifth above the full integral, so the asymptotic regime has not yet been reached.

Now add light matter: ordinary particles with a current $J_\mu$ coupled to $A$ alone, and a dark particle $\chi$ with a current $J^\chi_\mu$ coupled to $X$ alone,
\begin{equation}
\mathcal L_{\rm int}=-eJ^\mu A_\mu-gJ_\chi^\mu X_\mu .
\end{equation}
Neither contributes to (\ref{sum}), since each has $e_ig_i=0$. Suppose first that both bosons are massless. Completing the square,
\begin{equation}
F^2+X^2+2\varepsilon F\!\cdot\!X=(1-\varepsilon^2)F^2+(X+\varepsilon F)^2 ,
\end{equation}
shows that for $|\varepsilon|<1$ the fields $A'=\sqrt{1-\varepsilon^2}\,A$ and $X'=X+\varepsilon A$ have standard kinetic terms and no mixing. Inverting, $A=A'/\sqrt{1-\varepsilon^2}$ and $X=X'-\varepsilon A'/\sqrt{1-\varepsilon^2}$, so that
\begin{equation}
\mathcal L_{\rm int}=-\frac{1}{\sqrt{1-\varepsilon^2}}
\left(eJ^\mu-\varepsilon gJ_\chi^\mu\right)A'_\mu-gJ_\chi^\mu X'_\mu .
\label{milli}
\end{equation}
Ordinary matter couples to $A'$ alone, with the physical charge $e_{\rm phys}=e/\sqrt{1-\varepsilon^2}$. The dark particle couples to the same field with the charge
\begin{equation}
q_\chi=-\frac{\varepsilon g}{\sqrt{1-\varepsilon^2}}
=-\frac{\varepsilon g}{e}\,e_{\rm phys}
=-\frac{g^2}{6\pi^2}\ln\frac{M_1}{M_2}\;e_{\rm phys}.
\end{equation}
This is the millicharge. In units of the ordinary charge it does not depend on $e$. In the example it is $-0.25\times0.01171=-2.93\times10^{-3}$, while $e_{\rm phys}$ differs from $e$ by a relative $1.6\times10^{-6}$, which is $\varepsilon^2/2$.

Two massless fields with standard kinetic terms can still be rotated into each other, so the assignment of charges is partly a choice. In (\ref{milli}) the photon is defined as the field that ordinary matter emits. The coupling vectors in the $(A',X')$ plane are $(e,0)/\sqrt{1-\varepsilon^2}$ for ordinary matter and $(-\varepsilon g/\sqrt{1-\varepsilon^2},\,g)$ for $\chi$. A rotation can make $\chi$ neutral under one of the fields, but ordinary matter then couples to both. The scalar product of the two vectors is unchanged, and it fixes the static potential energy between unit charges of the two kinds,
\begin{equation}
V(r)=-\frac{\varepsilon eg}{1-\varepsilon^2}\,\frac1{4\pi r}.
\label{coulomb}
\end{equation}
This long-range force is the observable meaning of the millicharge. If there is no light dark matter field, (\ref{milli}) contains the mixing as a rescaling of $e$ alone, and at these low momenta it cannot be detected.

Next give $X$ a mass term $\frac12m^2X_\mu X^\mu$, with $m$ far below $M_1$ and $M_2$. Let $k$ now denote the Euclidean momentum carried by the bosons. Between conserved currents the terms proportional to $k_\mu k_\nu$ drop out, and the propagator in the $(A,X)$ basis is the inverse of a two-by-two matrix:
\begin{equation}
D=\begin{pmatrix}k^2&\varepsilon k^2\\ \varepsilon k^2&k^2+m^2\end{pmatrix}^{-1}
=\frac{1}{k^2[(1-\varepsilon^2)k^2+m^2]}
\begin{pmatrix}k^2+m^2&-\varepsilon k^2\\-\varepsilon k^2&k^2\end{pmatrix}.
\end{equation}
Writing $k^2+m^2=[(1-\varepsilon^2)k^2+m^2]+\varepsilon^2k^2$ in the first entry separates the poles:
\begin{equation}
D=\frac1{k^2}\begin{pmatrix}1&0\\0&0\end{pmatrix}
+\frac{1}{(1-\varepsilon^2)(k^2+m_*^2)}
\begin{pmatrix}\varepsilon^2&-\varepsilon\\-\varepsilon&1\end{pmatrix},
\qquad m_*=\frac{m}{\sqrt{1-\varepsilon^2}} .
\label{poles}
\end{equation}
The massless pole appears in the $AA$ entry alone. Ordinary matter couples to the photon with charge $e$, and $\chi$ does not couple to it: there is no millicharge. The second matrix is the product of the vector $(-\varepsilon,1)$ with itself, so the massive boson couples to $\chi$ with $g/\sqrt{1-\varepsilon^2}$ and to ordinary matter with $-\varepsilon e/\sqrt{1-\varepsilon^2}$, which is $-5.37\times10^{-4}$ in the example. The effect of the mixing has moved from the dark particle to ordinary matter.

The Fourier transform of the mixed entry gives
\begin{equation}
V(r)=-\frac{\varepsilon eg}{1-\varepsilon^2}\,\frac{e^{-m_*r}}{4\pi r}.
\end{equation}
For $r\ll1/m_*$ this is the potential (\ref{coulomb}) of a millicharged particle; for $r\gg1/m_*$ it is exponentially small. With $m=10^{-3}$ eV the range $1/m_*$ is $0.197$ mm. Relative to the massless case, the potential retains a fraction $0.951$ at $0.01$ mm, $0.602$ at $0.1$ mm and $0.006$ at $1$ mm. In the model, a measurement at the shortest of these distances would see an apparent millicharge, and one at the largest would see almost none. The values of $\varepsilon$ and $m$ are illustrative: for the real photon, a mixing of this size at this mass is excluded by stellar-cooling and laboratory limits.

A true millicharge can coexist with a massive boson if the mass term involves both fields. Let it be $\frac12m^2(X+\delta A)^2$, in the basis where ordinary matter couples to $A$ alone and $\chi$ to $X$ alone. The matrix to be inverted is now
\begin{equation}
\begin{pmatrix}k^2+\delta^2m^2&\varepsilon k^2+\delta m^2\\
\varepsilon k^2+\delta m^2&k^2+m^2\end{pmatrix},
\end{equation}
with determinant $k^2[(1-\varepsilon^2)k^2+m^2(1-2\varepsilon\delta+\delta^2)]$. Near $k^2=0$ its inverse is
\begin{equation}
D\simeq\frac1{k^2}\,\frac1{1-2\varepsilon\delta+\delta^2}
\begin{pmatrix}1&-\delta\\-\delta&\delta^2\end{pmatrix}.
\end{equation}
The photon therefore couples to ordinary matter and to $\chi$ in the ratio $e:(-\delta g)$, and $\chi$ has the charge $-\delta g/e$ in units of the ordinary charge, whatever the value of $\varepsilon$. For $\delta=0.01$ this is $-0.01\times0.5/0.3028=-0.0165$. Such a term arises when a condensed scalar carries charges $n_Ae$ and $n_Xg$. Its mass term is proportional to $(n_AeA+n_XgX)^2$, so $\delta=n_Ae/(n_Xg)$, and the charge of $\chi$ is $-n_A/n_X$. It is small if the scalar's charge number under $A$ is small compared with that under $X$, and it vanishes for a scalar with $X$ charge alone, in agreement with (\ref{poles}). Apart from the value $0.130$, which follows from (\ref{high}), the numerical results quoted here are collected in the output below.

\section*{Table of computed values}
\begin{verbatim}
M1 = 2.0 TeV
M2 = 1.0 TeV
e = 0.302822 (dimensionless)
g = 0.500 (dimensionless)
ln(M1/M2) = 0.693147
eps/(e g), log formula = 0.0117051
eps/(e g), direct loop, Q to 0 = 0.0117050
eps = 1.772279e-03
eps(Q)/eps(0) at Q = 0.1 TeV: 0.998919
eps(Q)/eps(0) at Q = 1.0 TeV: 0.904364
eps(Q)/eps(0) at Q = 3.0 TeV: 0.535734
eps(Q)/eps(0) at Q = 10.0 TeV: 0.107150
eps/(e g) at Q = 1.0 TeV, direct loop: 0.0105856
  same, parameter integral: 0.0105856
eps/(e g) at Q = 3.0 TeV, direct loop: 0.0062708
  same, parameter integral: 0.0062708
hard-cutoff constant, loop = -0.037995 TeV^2
|M1^2-M2^2|/(8 pi^2) = 0.037995 TeV^2
one fermion, cutoff x10 adds 0.038882 to Pi
ln(10)/(6 pi^2) = 0.038883
massless X: dark charge = -2.926271e-03 e_phys
massless X: e_phys/e - 1 = 1.570e-06
m_X = 1.0e-03 eV
massive X: range 1/m* = 0.19733 mm
massive X: ordinary coupling = -5.366861e-04
mixed potential left at 0.01 mm: 0.950585
mixed potential left at 0.10 mm: 0.602436
mixed potential left at 1.00 mm: 0.006297
delta = 0.010
mass mixing: dark charge = -1.651134e-02 e_phys
\end{verbatim}
